# Thermopower of Three-Dimensional Mott Hopping with a Sloping Density of States

## Problem

Electrons of charge $-e$ move by phonon-assisted hops between localized states in three dimensions. Site energies $\varepsilon$ are measured from the chemical potential. The density of states near it is

$$g(\varepsilon)=g_0(1+\gamma\varepsilon),$$

with a slope so small that $g$ changes little over the energies that take part in conduction. The wave functions decay as $\exp(-r/a)$. The applied field is weak, and the conductivity follows Mott's law, $\ln\sigma\simeq-(T_0/T)^{1/4}$ up to a constant, with $(T_0/T)^{1/4}\gg1$.

(a) How does the thermopower $S$, defined by $E=S\,\nabla T$ at zero current, depend on temperature?

(b) Estimate its numerical coefficient.

(c) Evaluate it at 50, 100 and 200 K for $g_0=5\times10^{19}\ \mathrm{eV^{-1}cm^{-3}}$, $a=1$ nm and $\gamma=1\ \mathrm{eV^{-1}}$. These are rough values for deep defects in heavily ion-damaged silicon.

At first, spin, interactions between electrons and phonon drag are left out.

## A tempting solution

Write the conductivity as a sum over energies, as for a metal:

$$\sigma=\int\sigma(\varepsilon)\left(-\frac{\partial f}{\partial\varepsilon}\right)d\varepsilon,\qquad
S=-\frac{1}{eT}\,\frac{\int\varepsilon\,\sigma(\varepsilon)(-\partial f/\partial\varepsilon)\,d\varepsilon}{\int\sigma(\varepsilon)(-\partial f/\partial\varepsilon)\,d\varepsilon},$$

where $f$ is the Fermi function. A hop needs an initial and a final state, so take $\sigma(\varepsilon)\propto g^2(\varepsilon)\simeq g_0^2(1+2\gamma\varepsilon)$. Since $-\partial f/\partial\varepsilon$ is even, the constant term gives nothing in the numerator. The linear term needs $\int\varepsilon^2(-\partial f/\partial\varepsilon)\,d\varepsilon=\pi^2k^2T^2/3$. Hence

$$S_{\rm wrong}=-\frac{2\pi^2}{3}\,\frac{k}{e}\,\gamma kT ,$$

a thermopower linear in $T$.

## Where it fails

The fault is the factor $-\partial f/\partial\varepsilon$, which confines conduction to energies within a few $kT$ of the chemical potential. Suppose that the current did use those sites alone. Their concentration is of order $g_0kT$, so their spacing is $r\sim(g_0kT)^{-1/3}$, and the tunnelling exponent is

$$\frac{2r}{a}\sim\left(\frac{1}{g_0a^3kT}\right)^{1/3}\sim\left(\frac{T_0}{T}\right)^{1/3},$$

because $kT_0$ is a number times $1/(g_0a^3)$, as derived below. For large $T_0/T$ this exceeds Mott's exponent $(T_0/T)^{1/4}$. Such a path conducts exponentially worse than one that admits more distant energies, pays some activation and gains shorter hops. The relevant energy window is therefore wider than $kT$, and its width has its own temperature dependence.

A second fault is that a hop joins two different energies, so there is no conductivity belonging to a single $\varepsilon$. The calculation has to start from pairs of sites.

## Correct solution

### The conductance of one pair

Let $\varepsilon_j>\varepsilon_i$. The equilibrium rate of hops from $i$ to $j$ is

$$\Gamma_{ij}\propto e^{-2r/a}f_i(1-f_j)N,\qquad N=\frac{1}{e^{(\varepsilon_j-\varepsilon_i)/kT}-1}.$$

When the energies and their difference are large compared with $kT$,

$$f_i\sim e^{-(|\varepsilon_i|+\varepsilon_i)/2kT},\quad 1-f_j\sim e^{-(|\varepsilon_j|-\varepsilon_j)/2kT},\quad N\sim e^{-(\varepsilon_j-\varepsilon_i)/kT}.$$

Adding the exponents gives $\Gamma_{ij}\propto e^{-\xi_{ij}}$, with

$$\xi_{ij}=\frac{2r}{a}+\frac{|\varepsilon_i|+|\varepsilon_j|+|\varepsilon_i-\varepsilon_j|}{2kT}.$$

### What a temperature difference does to the pair

Let the sites have temperatures $T_i$, $T_j$ and electrochemical potentials $\mu_i$, $\mu_j$, with $\varepsilon_i$ now measured from $\mu_i$. The phonon exchanged is assigned the mean temperature $T$, which means that it is absorbed or emitted at the midpoint of the bond. This is an assumption of the model. The phonon energy is $\varepsilon_j-\varepsilon_i+\mu_j-\mu_i$. Using $f/(1-f)=e^{-\varepsilon/kT}$ for each site and $N/(N+1)=e^{-\text{phonon energy}/kT}$, the ratio of forward to backward rate is $e^X$, where

$$X=-\frac{\varepsilon_i}{kT_i}+\frac{\varepsilon_j}{kT_j}-\frac{\varepsilon_j-\varepsilon_i+\mu_j-\mu_i}{kT}.$$

Set $T_i=T+\delta/2$ and $T_j=T-\delta/2$. To first order $1/T_i=1/T-\delta/2T^2$ and $1/T_j=1/T+\delta/2T^2$. The terms in $1/T$ that contain $\varepsilon_i$ and $\varepsilon_j$ cancel, and

$$X=\frac{1}{kT}\left[\mu_i-\mu_j+\bar\varepsilon_{ij}\,\frac{T_i-T_j}{T}\right],\qquad \bar\varepsilon_{ij}=\frac{\varepsilon_i+\varepsilon_j}{2}.$$

The net particle current is $\Gamma_{ij}(e^X-1)\simeq\Gamma_{ij}X$. A temperature difference thus acts like a potential difference weighted by the midpoint energy of the bond.

### From one pair to the thermopower

Let $G_{ij}=\Gamma_{ij}/kT$ and $d_{ij}=x_j-x_i$. In a large sample, treated as periodic, write $\mu_i=-Fx_i+\phi_i$ and $dT/dx=\tau$. The drive on a bond is then $Fd_{ij}+\phi_i-\phi_j-(\tau/T)\bar\varepsilon_{ij}d_{ij}$. Because the equations are linear, two problems suffice:

$$I^F_{ij}=G_{ij}(d_{ij}+\phi^F_i-\phi^F_j),\qquad I^T_{ij}=G_{ij}(\bar\varepsilon_{ij}d_{ij}+\phi^T_i-\phi^T_j),$$

with the currents at every site adding to zero. That conservation law gives $\sum I^T_{ij}(\phi^F_i-\phi^F_j)=0$, the sum running over bonds, and the same with $F$ and $T$ exchanged. Therefore

$$\sum d_{ij}I^T_{ij}=\sum\frac{I^F_{ij}I^T_{ij}}{G_{ij}}=\sum\bar\varepsilon_{ij}d_{ij}I^F_{ij}.$$

The total current vanishes when $F\sum d_{ij}I^F_{ij}=(\tau/T)\sum d_{ij}I^T_{ij}$, or

$$F=\frac{\tau}{T}\langle\varepsilon\rangle,\qquad \langle\varepsilon\rangle=\frac{\sum\bar\varepsilon_{ij}d_{ij}I^F_{ij}}{\sum d_{ij}I^F_{ij}}.$$

A voltmeter reads $V=-\mu/e$. Since $d\mu/dx=-F$ on average, $dV/dx=F/e$ and $E=-dV/dx=-F/e$. Thus

$$S=-\frac{\langle\varepsilon\rangle}{eT}.$$

It remains to find the mean energy carried by an ordinary, field-driven current.

### The width of the energy window

The conductances span many powers of ten. Add bonds in order of increasing $\xi_{ij}$ until they first form a path through the sample, at $\xi_{ij}=\xi$. Poorer bonds are not needed, and the better ones alone do not connect; so $\sigma\sim e^{-\xi}$ to exponential accuracy. Define

$$W=kT\xi,\quad x=\frac{\varepsilon_i}{W},\quad y=\frac{\varepsilon_j}{W},\quad \rho=\frac{r}{a\xi/2},\quad u=\frac{|x|+|y|+|x-y|}{2}.$$

Then $\xi_{ij}=\xi(\rho+u)$, and a bond belongs to the network if $\rho+u<1$. Since $u\ge|x|$ and $u\ge|y|$, the participating energies lie within $\pm W$.

For a flat density the scaled problem contains one parameter, the number of sites per unit scaled volume and energy,

$$g_0W\left(\frac{a\xi}{2}\right)^3=\frac{g_0a^3kT\,\xi^4}{8}.$$

At the threshold it equals a pure number, written $\beta/8$. Hence

$$\xi=\left(\frac{T_0}{T}\right)^{1/4},\qquad kT_0=\frac{\beta}{g_0a^3},\qquad W=kT_0^{1/4}T^{3/4}.$$

I use $\beta=21.2$, a commonly quoted value. Simulations of random sites in periodic cubes gave 18.3, so 21.2 is probably too high, by some 15% or more. Taking 18.3 would lower $\xi$ by 4% and the bond-counting estimate of $|S|$ below by 7%. The network values of $S$ would not change, because there the same $\beta$ sets both the density of sites and the unit $W$.

### The power of temperature

Reverse the signs of all site energies. The conductances do not change, while each $\bar\varepsilon_{ij}$ changes sign. A flat density is unaffected on average by this reversal, so it gives $\langle\varepsilon\rangle=0$. For a sloping density the reversal is the same as $\gamma\to-\gamma$; hence $\langle\varepsilon\rangle$ is odd in $\gamma$, and the threshold $\xi$ is even, with no first-order change.

In scaled variables the slope enters as $\gamma W$, and the energy carried has the unit $W$. To first order

$$\langle\varepsilon\rangle=W\,(C\gamma W)=C\gamma W^2,$$

where $C$ is a number, taken as constant at leading order for large $\xi$. One factor $W$ is the energy a bond can carry; the other is the imbalance between states above and below the chemical potential. With $W^2=k^2T_0^{1/2}T^{3/2}$,

$$\boxed{S=-\frac{C\gamma W^2}{eT}=-C\,\frac{k}{e}\,\gamma k\,(T_0T)^{1/2}}$$

This answers (a): $S\propto T^{1/2}$ in the limit of large $\xi$, provided that $C$ tends to a constant there. A density that rises with energy gives a negative $S$, because the electrons then carry energy from above the chemical potential.

The scaling also covers two dimensions. There the site density per scaled area is proportional to $T\xi^3$, so $\xi\propto T^{-1/3}$, and $W^2/T\propto T\xi^2\propto T^{1/3}$. The power 1/2 thus belongs to three dimensions and a smooth density of states.

### The coefficient from counting bonds

To estimate $C$, give all bonds of the critical network equal weight. For given $x$ and $y$ the second site may lie anywhere in a sphere of scaled radius $1-u$, so the number of bonds is proportional to

$$(1+\gamma Wx)(1+\gamma Wy)(1-u)^3\simeq[1+\gamma W(x+y)](1-u)^3 .$$

The midpoint energy is $W(x+y)/2$. Its average over the flat part vanishes by symmetry, as does the first-order change of the normalization, leaving

$$\langle\varepsilon\rangle=\frac{\gamma W^2}{2}\langle(x+y)^2\rangle,$$

where the last average has the weight $(1-u)^3$. Divide the plane by sign.

- For equal signs, $u=\max(|x|,|y|)$. The two quadrants together have area element $4u\,du$. At fixed $u$ one magnitude is $u$ and the other, $v$, is uniform between 0 and $u$. The mean of $(u+v)^2$ is $u^2(1+1+\tfrac13)=\tfrac73u^2$.
- For opposite signs, $u=|x|+|y|$. The two quadrants have area element $2u\,du$. At fixed $u$ the sum $x+y$ is uniform between $-u$ and $u$, with mean square $\tfrac13u^2$.

The integrals needed are

$$\int_0^1u(1-u)^3du=\frac{1!\,3!}{5!}=\frac1{20},\qquad \int_0^1u^3(1-u)^3du=\frac{3!\,3!}{7!}=\frac1{140}.$$

The normalization is $(4+2)/20=3/10$. The numerator is $(4\cdot\tfrac73+2\cdot\tfrac13)/140=10/140=1/14$. Thus

$$\langle(x+y)^2\rangle=\frac{1/14}{3/10}=\frac5{21},\qquad C_{\rm bond}=\frac5{42}=0.119 .$$

The current does not in fact weight all bonds equally. Solving Kirchhoff's equations for 60 random networks (30 mirrored pairs) of 1431 sites, at $\xi=12$ and $\gamma W=0.7$, gave $C=0.070\pm0.002$. The uncertainty is the standard error of sampling only. With site energies extending to $1.5W$, slopes $\gamma W=0.6$ and 0.3 gave $0.067\pm0.002$ and $0.076\pm0.006$, so the weak-slope value is uncertain by about 10%. The coefficient is not yet constant at this $\xi$: networks of the same kind at $\xi=18$ give 0.052 to 0.055, or about 0.06 if the full Fermi and Bose factors replace the exponentials. With the full factors $C$ falls from about 0.08 at $\xi=12.5$ to between 0.05 and 0.06 at $\xi=25$. The limit of large $\xi$ was not reached, so a constant $C$ there remains an assumption. Bond counting has the right order of magnitude but is about 1.5 to 2.3 times the network values for $\xi$ between 12 and 18. It also counts dead ends and isolated clusters, which carry no current; how much of the difference they account for was not tested. The answer to (b) is $C\approx0.05$ to 0.08 from the networks over the range of $\xi$ used below, with $5/42$ as the analytic estimate. The value 0.070 is used in the table.

## Numbers for damaged silicon

In nanometres $g_0=0.05\ \mathrm{eV^{-1}nm^{-3}}$, so $kT_0=21.2/0.05=424$ eV and $T_0=4.92\times10^6$ K. This large value is a scale set by the sparse, compact states, and no electron has such an energy. At 100 K

$$\xi=(4.92\times10^4)^{1/4}=14.9,\qquad W=kT\xi=128\ \mathrm{meV}.$$

Bond counting gives $\langle\varepsilon\rangle=0.119\times1\times(0.1283)^2\ \mathrm{eV}=1.96$ meV, and division by $eT$ gives $S=-19.6\ \mu$V/K. The network coefficient reduces this to $-11.6\ \mu$V/K. The three temperatures compare as follows; the last digits let the arithmetic be checked, and the model is not accurate to them.

| $T$ (K) | $W$ (meV) | $S$, bond count (μV/K) | $S$, network $C$ (μV/K) |
|---|---|---|---|
| 50 | 76 | −13.9 | −8.2 |
| 100 | 128 | −19.6 | −11.6 |
| 200 | 216 | −27.7 | −16.4 |

At fixed $C$, a fourfold rise in temperature doubles $|S|$. Because the network $C$ falls as $\xi$ grows, the last column may be up to about a third too large at 50 K. With the full Fermi and Bose factors it is 10 to 20% too small at 200 K. The effective power of $T$ over this range is therefore about 0.6 to 0.7, not 0.5. At 100 K the ratio of the correct formula to the tempting one is $C\xi^2/(2\pi^2/3)=0.070\times14.9^2/6.58\approx2.4$. At fixed $C$ this ratio falls as $T^{-1/2}$ on heating, so agreement in size at one temperature would not make the linear law correct.

The linear form of $g$ is adequate here, since $\gamma W$ is 0.22 even at 200 K. As a test, the bond average was computed with $g=g_0e^{\gamma\varepsilon}$, and $\xi$ was found anew at each temperature. The threshold was set by holding the mean number of neighbours to which a site in the window is bonded at its flat-density value (the output calls this "bonds per site"; each bond is counted at both ends),

$$\frac12\cdot\frac{4\pi}{3}\cdot\frac{\beta}{8}\cdot\frac{3}{10}=\frac{\pi\beta}{40}=1.665 .$$

Here 1/2 comes from dividing by the window width $2W$. The fitted power of $T$ in $S$ was 0.5006, and that in $\xi$ was $-0.2497$. This tests the weak-slope expansion within bond counting; it does not test the value of $C$.

## Comparison with real material, and limits

The parameters describe a dense band of deep defects, and each is uncertain. The slope $\gamma$ is the least certain, and even its sign depends on where the chemical potential lies in the defect band; $S$ is proportional to it. At fixed $\gamma$ and $C$, $S\propto(g_0a^3)^{-1/2}$, so halving $a$ would raise $|S|$ by $\sqrt8\approx2.8$. At 100 K it also raises $\xi$ from 15 to 25, and the fall of the network $C$ reduces the factor to about 2. The calculated values are thus guides to size, not predictions for a given sample.

**Spin.** This is the largest correction sized here. Suppose that a site can be empty or hold one electron of either spin, a second electron being too costly. Then $f/(1-f)=2e^{-\varepsilon/kT}$, so the conductances are symmetric about $\varepsilon=kT\ln2$ instead of zero. The mean energy gains $kT\ln2$, and $S$ gains $-(k/e)\ln2=-59.7\ \mu$V/K. If each site holds one or two electrons, the factor 2 becomes 1/2 and the offset is positive. Either offset exceeds the $T^{1/2}$ term in this example. Where the $T^{1/2}$ law holds, a plot of $S$ against $T^{1/2}$ separates the two: the slope gives the hopping term, and the intercept gives the offset. A Coulomb gap, or a change of $C$ with $\xi$, also shifts the intercept.

**Coulomb gap.** Interactions deplete the density of states near the chemical potential within some energy $\Delta$. States in that range have spacing $r$ with $g_0\Delta r^3\sim1$, and their interaction is $\Delta\sim q/r$, where $q=e^2/4\pi\epsilon_0\epsilon_r$. Eliminating $r$ gives $\Delta\sim q^{3/2}g_0^{1/2}$, or about 10 meV with $\epsilon_r=11.7$ taken as a rough input for silicon. This is 13% of $W$ at 50 K and 4.5% at 200 K. Because $W\propto T^{3/4}$, the two become equal near $50\times0.127^{4/3}\approx3$ K. The smooth-density result fails well before that on cooling. With a full Coulomb gap the conductivity follows $\ln\sigma\simeq-(T_1/T)^{1/2}$, where $kT_1\approx2.8\,q/a$ (a commonly quoted coefficient), or $T_1\approx4000$ K here. The activation energies $-d\ln\sigma/d(1/kT)$ of the two laws are equal at $T=16\,T_1^2/T_0\approx50$ K, the lower end of the table. If $g$ is multiplied by $(\varepsilon/\Delta)^2$ for $|\varepsilon|<\Delta$, and $\xi$ is found anew at the same number of bonds per site, bond counting changes $S$ from −13.9 to about −25 μV/K at 50 K, and from −27.7 to about −34 μV/K at 200 K. The table and the $T^{1/2}$ law therefore describe this example only if the gap is screened or much narrower than estimated.

**Phonons.** The rms energy difference in a hop, again from bond counting, is 36 meV at 100 K and 61 meV at 200 K. The highest optical phonon energy of silicon is roughly 64 meV. At 200 K many hops therefore need more than one phonon, and the single-phonon rate is doubtful there. Coupling to acoustic phonons also weakens above about $\hbar s/a\approx5.5$ meV, where $s$ is the speed of sound, so the prefactor of the rate is uncertain at all three temperatures. Phonon drag has not been sized.

**Field and band conduction.** The longest hop at 100 K is $a\xi/2=7.4$ nm, and the field energy over that distance equals $kT$ at 0.012 MV/cm. The linear theory needs fields well below this. For a band edge 0.55 eV away, a rough mid-gap value, the activation factor at 200 K is $1.4\times10^{-14}$, against $e^{-\xi}=3.6\times10^{-6}$ for hopping. The prefactors differ as well, but they would have to make up more than eight powers of ten for band conduction to compete.

The main computed values are in the numerical output below.

## Numbers as computed

```
beta used: 21.2; from percolation in finite cubes: 18.3
critical bonds per site in the window: 1.665
bond normalization: 0.30000 (3/10 = 0.30000)
mean (x+y)^2: 0.23810 (5/21 = 0.23810)
C from bond counting, 5/42: 0.1190
C from resistor networks: 0.070 +- 0.002 (standard error)
networks: 60 of 1431 sites, xi = 12, gamma*W = 0.7
g0 = 5.0e+19 1/(eV cm^3), a = 1.0 nm, gamma = 1.0 1/eV
k T0 = 424.0 eV, T0 = 4.920e+06 K
T = 50 K: xi = 17.71, W = 76.3 meV, gamma*W = 0.076
  mean transported energy = 0.693 meV
  S, formula with 5/42 = -13.87 uV/K
  S, exponential density by quadrature = -13.87 uV/K
  S, formula with network C = -8.2 uV/K
  longest hop a*xi/2 = 8.86 nm, field with e*F*r = kT: 0.005 MV/cm
  rms hop energy difference = 21.5 meV
  Coulomb gap / W = 0.127
  exp(-xi) = 2.0e-08, band-edge factor = 3.7e-56
T = 100 K: xi = 14.89, W = 128.3 meV, gamma*W = 0.128
  mean transported energy = 1.961 meV
  S, formula with 5/42 = -19.61 uV/K
  S, exponential density by quadrature = -19.62 uV/K
  S, formula with network C = -11.6 uV/K
  longest hop a*xi/2 = 7.45 nm, field with e*F*r = kT: 0.012 MV/cm
  rms hop energy difference = 36.2 meV
  Coulomb gap / W = 0.075
  exp(-xi) = 3.4e-07, band-edge factor = 1.9e-28
T = 200 K: xi = 12.52, W = 215.8 meV, gamma*W = 0.216
  mean transported energy = 5.546 meV
  S, formula with 5/42 = -27.73 uV/K
  S, exponential density by quadrature = -27.76 uV/K
  S, formula with network C = -16.4 uV/K
  longest hop a*xi/2 = 6.26 nm, field with e*F*r = kT: 0.028 MV/cm
  rms hop energy difference = 60.8 meV
  Coulomb gap / W = 0.045
  exp(-xi) = 3.6e-06, band-edge factor = 1.4e-14
fitted power of T in xi: -0.2497
fitted power of T in S: 0.5006
Coulomb gap estimate: 9.65 meV (eps_r = 11.7)
optical phonon energy, rough: 64 meV
band-edge distance, rough: 0.55 eV
possible spin offset (k/e) ln 2: 59.7 uV/K in magnitude
```
